## Does this trap switch in a two-layer gate stack?

My pMOS model has 2 nm of SiO₂ on the channel and an assumed 2 nm high-permittivity layer under the gate. The assumed relative permittivities are 3.9 and 20. The gate switches from −0.5 V to −2 V. I assume a flat-band voltage of 0.8 V and surface potentials of −0.9 V and −1.0 V, respectively.

An assumed donor-like trap (neutral when filled, charge $+q$ when empty) sits $x=$ 1 nm from the channel. Its assumed flat-band level is $E_{T0}=$ −1.6 eV relative to the substrate Fermi level. Does its equilibrium charge change, and how far does that move the threshold of a gate with an assumed side of 50 nm?

## Answer

Take $q>0$, potential $\phi=0$ in the neutral substrate, and $F=d\phi/dx$, so positive $F$ points from gate to channel. The trap equilibrates with the grounded substrate, its occupancy is a step at $E_F$, and the dielectric holds no other charge. Then

$$E_T-E_F=E_{T0}-q\phi(x),\qquad V_{ox}=V_G-V_{FB}-\psi_s .$$

The stack voltage $V_{ox}$ is −0.400 V, then −1.80 V.

### Wrong attempt: one field for both layers

$$F=\frac{V_{ox}}{t_1+t_2}\quad\text{(wrong)},\qquad E_T-E_F=E_{T0}-q\psi_s-qFx .$$

This gives −0.600 eV, then −0.150 eV. Both are negative, so the trap stays filled and the threshold shift is zero. **That answer is wrong.**

### The symptom

By Gauss's law, equal fields on both sides of the internal interface need a sheet charge $(\varepsilon_1-\varepsilon_2)F$. At −2 V that is 4.0 × 10¹³ positive elementary charges per cm², on an interface assumed to be uncharged.

### The faulty line and its repair

The faulty line is $F=V_{ox}/(t_1+t_2)$. Without interface charge, $\varepsilon_1F_1=\varepsilon_2F_2$, while $F_1t_1+F_2t_2=V_{ox}$. Hence

$$F_1=\frac{V_{ox}}{d},\qquad F_2=\frac{\varepsilon_1}{\varepsilon_2}F_1,\qquad d=t_1+\frac{\varepsilon_1}{\varepsilon_2}t_2 .$$

Define an electrical depth: $s=x$ in the SiO₂, and $s=t_1+(\varepsilon_1/\varepsilon_2)(x-t_1)$ above it. Integrating the field gives

$$E_T-E_F=E_{T0}-q\psi_s-qV_{ox}\frac{s}{d}.$$

Now the level lies at −0.533 eV, then 0.153 eV. It crosses $E_F$, so **the trap loses an electron**.

More generally, the traps that switch lie in the wedge between the two lines $E_{T0}=q(\psi_s+V_{ox}s/d)$, one for each bias.

For the threshold, spread the charge $+q$ over the gate area $A$ and hold $\psi_s$ and the semiconductor charge fixed. The displacement towards the gate rises by $q/A$ between trap and gate, and by nothing below the trap. The gate voltage therefore changes by

$$\Delta V_T=-\frac{q}{C_{ox}A}\left(1-\frac{s}{d}\right),\qquad C_{ox}=\frac{\varepsilon_1}{d},$$

with $C_{ox}$ per unit area. Here $\Delta V_T=$ −2.58 mV. For $\varepsilon_1=\varepsilon_2$ the bracket becomes $1-x/(t_1+t_2)$.

### Size of the error

| At the trap's depth | One field | Mended |
|---|---:|---:|
| Width of active energy window (eV) | 0.450 | 0.686 |
| Threshold shift from this trap (mV) | 0 | −2.58 |

The slip makes the window 34% too narrow, and this trap falls in the missing part.